**Surface Green function from Bloch modes, worked up to a Bi2Se3 (111) lattice model**

Conventions. My half crystal has layers n = 0, 1, 2, … with N states each, and n = 0 is the surface. H00 acts inside a layer, H01 takes amplitude from layer n+1 to layer n, and H01† takes it from n−1 to n. H is Hermitian and bounded, G(E) = (E − H)⁻¹, and g is the N×N block of G on layer 0. A real E stands for E + iη with η → 0⁺. I assume that H01 is invertible and that the Bloch modes span all solutions of the bulk recursion.

**Problem 1. Express g through the Bloch modes.**

Solution. A mode ψ_n = λⁿu of the infinite crystal obeys

(E − H00)u − λH01 u − λ⁻¹H01†u = 0.

This has 2N roots λ. For η > 0 none has |λ| = 1, because a real Bloch phase gives a real energy. The number of roots inside the unit circle is therefore the same throughout the upper half plane of E. At large |E|, N roots tend to 0 and N to infinity, so N roots lie inside.

When η → 0⁺, a decaying root may reach the circle, λ = exp(iqd), with d the layer spacing. If its group velocity v is nonzero, η shifts q by iη/(ħv). Decay towards large n then requires v > 0, so this mode is outgoing.

I put the N chosen vectors into the columns of U and their factors into the diagonal matrix Λ. U is invertible for η > 0. Suppose Uc = 0 with c ≠ 0. Then ψ_n = Σ_j c_j λ_jⁿ⁺¹u_j vanishes at n = −1, so it solves the half-crystal equations, decays, and has a complex energy. A Hermitian H forbids that. Hence

F = UΛU⁻¹

exists and advances any decaying solution by one layer.

The column G_n0 obeys the bulk recursion for n ≥ 1 and decays, so G_n0 = Fⁿg. The row n = 0 reads (E − H00)g − H01 F g = 1. This gives

g = (E − H00 − Σ)⁻¹, Σ = H01 F.

**Problem 2. Evaluate g for the simple chain, then shift the energy of its end site.**

Solution. I take H00 = 0 and H01 = −t with t > 0 and site spacing a. The mode equation is E = −t(λ + 1/λ), which for λ = exp(ika) is E = −2t cos ka. With F = λ,

g = 1/(E + tλ) = −λ/t = −exp(ika)/t.

Inside the band the outgoing mode has 0 < ka < π, so Im g = −sin(ka)/t is negative, as a retarded function requires.

An independent route uses the half-chain states √(2/π) sin[(n+1)θ], which give g = (2/π)∫₀^π sin²θ dθ/(E + 2t cos θ). At E = 3t the integral and −λ/t both give 0.382 /t.

This g has no pole, since |λ| ≤ 1 keeps it finite. Now I add an energy W to the end site. The new function is 1/(1/g − W), with a pole where Wg = 1, that is λ = −t/W. The root must decay, so |W| > t, and the pole energy is E = W + t²/W. For W = 2t the bound state sits at 5t/2, outside the band.

**Problem 3. Where does the mode formula produce a pole?**

Solution. I write the mode equations for all columns together, multiplied by λ:

(E − H00)UΛ − H01UΛ² − H01†U = 0.

Multiplying by U⁻¹ from the right gives (E − H00 − H01F)F = H01†. Therefore

F = gH01†, Σ = H01 g H01†, g = UΛU⁻¹(H01†)⁻¹.

In a projected gap (real E, fixed in-plane momentum, no propagating mode) Λ is finite. A pole of g then requires det U = 0. Conversely, if Uc = 0 with c ≠ 0, the construction of Problem 1 gives a decaying state at a real energy: a surface state. Its ψ_0 is nonzero, because ψ_−1 = ψ_0 = 0 would make every layer vanish. So g has a pole there, with residue ψ_0ψ_0† summed over the orthonormal states at that energy. F diverges at the same energy, so I approach the pole and do not evaluate F on it.

**Problem 4. Find the modes of a four-band model for the (111) surface.**

Solution. Pauli matrices τ act on two orbitals and σ on spin. The in-plane lattice is triangular, with bonds a_1 = a(1, 0) and a_2,3 = a(−1/2, ±√3/2). I define

f(k) = (4/3) Σ_j [1 − cos(k·a_j)],
s(k) = (2/3) Σ_j (a_j/a) sin(k·a_j).

At small k these become k²a² and ka. The model blocks are

H00 = μτz + D, D = A∥(s_x τxσx + s_y τxσy),
μ = M0 − 2B − Cf(k),
H01 = Bτz − (i/2)A τxσz.

M0, B, C, A and A∥ are positive energies. I take H01 independent of k as part of the model. Since H01² = B² − A²/4, it is invertible for A ≠ 2B.

For a factor λ set x = λ + 1/λ, m = μ + Bx, α = (A/2i)(λ − 1/λ) and ε = A∥|s|. Then H(λ) = mτz + ατxσz + D. Its terms anticommute, so E² = m² + α² + ε², or

(B² − A²/4)x² + 2μBx + μ² + A² + ε² − E² = 0.

Each of the two x gives one decaying λ in a gap. With S = ασz + A∥(s_xσx + s_yσy), its two vectors are the columns of the 4×2 block

u = [ (E + m)·1 ; S ].

Indeed (E − H)u has the upper block E² − m² − S² = 0 and the lower block −S(E + m) + (E + m)S = 0. If E + m ≠ 0 the columns are independent. Two such blocks side by side form U, and Λ = diag(λ1, λ1, λ2, λ2).

**Problem 5. Find the surface poles and their weight on the first layer.**

Solution. Let Q be the half-crystal Hamiltonian without D. D anticommutes with Q, so H² = Q² + ε², and D maps zero modes of Q to zero modes. I therefore look for Qψ = 0.

With Γ = τyσz the interlayer block is H01 = τz(B + AΓ/2). In the sector Γ = γ = ±1,

(B + γA/2)ψ_{n+1} + μψ_n + (B − γA/2)ψ_{n−1} = 0, ψ_−1 = 0.

For γ = +1 the factors solve λ² − pλ + r = 0, with

p = −μ/(B + A/2), r = (B − A/2)/(B + A/2).

By the Jury criterion both roots lie inside the unit circle if and only if |r| < 1 and |p| < 1 + r. The first condition holds for positive A and B; the second is |μ| < 2B. For γ = −1 the roots are the reciprocals, so there is no decaying solution under the same condition.

Two spinors have Γ = +1. On them D is traceless and D² = ε², so the surface energies are

E = ±ε = ±A∥|s(k)|.

For distinct roots the layer amplitude is (λ1ⁿ⁺¹ − λ2ⁿ⁺¹)/(λ1 − λ2), which is 1 on layer 0. Summing its square over the layers gives (1 + r)/{(1 − r)[(1 + r)² − p²]}. The inverse is the first-layer weight

Z = (A/2B)(4B² − μ²)/(B + A/2)².

With P = (1 + Γ)/2, the surface states contribute to g the part

g_s = Z P (E + D)/(E² − ε²).

For ε ≠ 0 the trace of g has residue Z at each of the two poles. Z goes to zero at |μ| = 2B, where a root reaches the unit circle.

**Problem 6. Put in Bi2Se3 data and evaluate the model.**

Solution. The compiled lattice constants are a = 4.143 Å and c = 28.636 Å (listed by Luo 2012). The lattice is rhombohedral (space group 166), so the (111) planes are spaced by d = c/3 = 9.55 Å. I use one model layer per plane.

The compiled band gap is 0.3 eV (listed by Park 2016). I assign it to k = 0, where I set it equal to 2M0; this gives M0 = 0.150 eV. The other parameters are assumed: B = 0.1 eV, A = 0.3 eV, C = 1 eV and A∥ = 0.8 eV.

At fixed k the bulk energies obey E² = ε² + (μ + 2By)² + A²(1 − y²), with y = cos qd. Since A > 2B, this is concave in y and its minimum lies at y = ±1. At k = 0 the two end values of |E| are M0 and 4B − M0. The second is larger here, so the projected gap is |E| < M0, as assigned. For |μ| < 2B the lower end value of E² is ε² + (2B − |μ|)², so the surface energies ±ε lie inside the projected gap.

First, a point away from the poles. I take k along a_1 with ka = 0.2 and E = 0.05 eV. The quadratic in x gives the decaying factors λ1 = 0.509 and λ2 = −0.275, each twice. Building U, then F, then g gives tr g = −4.89 eV⁻¹. Inverting E − H for a slab of 24 layers gives the same first-layer trace within one part in a million.

Next, the poles at the same k. They lie at ±ε = ±0.159 eV, where det U vanishes, and each has trace residue Z = 0.766.

At k = 0 the two poles merge at E = 0:

- The zero-mode factors are 0.558 and −0.358.
- The first-layer weight is Z = 0.900.
- The slower factor gives the amplitude decay length −d/ln|λ| = 16.4 Å.

Near k = 0, |s| = ka, so the surface cone has velocity A∥a/ħ = 5.04 × 10⁵ m/s.

Finally, the end of the surface band. As M0 < 4B, the condition |μ| < 2B becomes f(k) < M0/C. Along a_1 put w = ka, so that

f = (4/3)[(1 − cos w) + 2(1 − cos(w/2))],
|s| = (2/3)[sin w + sin(w/2)].

Here df/dw = 2|s|, which is positive for 0 < w < 4π/3, so f reaches M0/C once on this stretch. That happens at ka = 0.389, or k = 0.0939 Å⁻¹. The surface energies there are ±0.305 eV. One factor reaches λ = 1, Z vanishes, and the poles meet the edges of the projected bulk bands.

These energies, weights and lengths belong to the model with the assumed parameters.